# Is the empty sigma-antibonding orbital of a d8 complex metal centred?: verification in Python

```python
"""Inverted ligand field in square-planar, formally d8 complexes.

Result under test: the empty sigma-antibonding orbital is mainly metal 3d
when the d(x2-y2) level lies above the ligand sigma level, and mainly ligand
when it lies below. For a two-level system
    W = [1 + Delta/sqrt(Delta^2 + 4 beta^2)]/2,  Delta = e_d - e_L,
where W is the metal weight of the upper orbital and beta the coupling.
In a molecule e_d is dressed by its coupling to all other non-3d levels.
For every closed-shell determinant W(LUMO) <= (10 - n_d)/2, where n_d is the
occupation of five fixed, orthonormal metal 3d functions.
Model energies are in eV. Molecular calculations use restricted PBE.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, null_space
from pyscf import dft, gto, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]


def sigma_model(e_d, e_l, t, s=0.0):
    """Top orbital of one d function and four sigma donors."""
    signs = np.array([1.0, -1.0, 1.0, -1.0])
    h = np.diag([e_d] + [e_l] * 4)
    overlap = np.eye(5)
    h[0, 1:] = h[1:, 0] = t * signs
    overlap[0, 1:] = overlap[1:, 0] = s * signs
    energy, vectors = eigh(h, overlap)
    top = vectors[:, -1]
    dual = overlap @ top
    return energy[-1], dual[0] ** 2, top[0] * dual[0]


def upper_weight(delta, beta):
    return 0.5 * (1 + delta / np.sqrt(delta**2 + 4 * beta**2))


e_l, t = -10.0, -1.0
print(f"Model ligand level: {e_l:.1f} eV; single coupling: {t:.1f} eV")
for delta in (3.0, 0.0, -3.0):
    e_d = e_l + delta
    energy, weight, _ = sigma_model(e_d, e_l, t)
    step = 1e-4
    slope = (sigma_model(e_d + step, e_l, t)[0]
             - sigma_model(e_d - step, e_l, t)[0]) / (2 * step)
    root = (e_d + e_l) / 2 + np.sqrt(delta**2 / 4 + (2 * t)**2)
    assert abs(energy - root) < 1e-10
    assert abs(weight - upper_weight(delta, 2 * t)) < 1e-10
    assert abs(weight - slope) < 1e-6
    assert energy > max(e_d, e_l)
    print(f"Model Delta {delta:+.1f} eV: E+ {energy:.3f} eV, "
          f"W {weight:.3f}, n_d {10 - 2 * weight:.3f} electrons")

single_overlap = 0.05
_, projected, mulliken = sigma_model(e_l, e_l, t, single_overlap)
group_overlap = 2 * single_overlap
assert abs(mulliken - 0.5) < 1e-10
assert abs(projected - (1 - group_overlap) / 2) < 1e-10
print(f"Equal levels, group overlap {group_overlap:.2f}: "
      f"Mulliken W {mulliken:.3f}, projected W {projected:.3f}")


def copper_geometry(cu_c, c_f):
    """Planar CuC4 core; one fluorine of each CF3 group lies in plane."""
    outward = c_f / 3
    sideways = c_f * np.sqrt(8) / 3
    group = [("C", np.array([cu_c, 0.0, 0.0]))]
    for angle in (0.0, 2 * np.pi / 3, 4 * np.pi / 3):
        group.append(("F", np.array([cu_c + outward,
                                     sideways * np.cos(angle),
                                     sideways * np.sin(angle)])))
    atoms = [("Cu", (0.0, 0.0, 0.0))]
    for quarter in range(4):
        angle = quarter * np.pi / 2
        c, s = np.cos(angle), np.sin(angle)
        rotation = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
        atoms += [(name, tuple(rotation @ xyz)) for name, xyz in group]
    return atoms


def metal_3d_functions(mol, metal, overlap):
    """Leading d shell of the ANO basis, fitted to mol and orthonormalized."""
    shell = next(b for b in gto.basis.load("ano", metal) if b[0] == 2)
    shell_3d = [2] + [[row[0], row[1]] for row in shell[1:]]
    reference = gto.M(atom=[(metal, (0.0, 0.0, 0.0))],
                      basis={metal: [shell_3d]},
                      spin=gto.charge(metal) % 2, verbose=0)
    cross = gto.intor_cross("int1e_ovlp", mol, reference)
    fitted = np.linalg.solve(overlap, cross)
    gram = cross.T @ fitted
    values, vectors = np.linalg.eigh(gram)
    inverse_root = vectors @ np.diag(values**-0.5) @ vectors.T
    return fitted @ inverse_root, values.min()


def stored_grid_potential(mf, mol):
    """PBE and Coulomb potential with all grid functions kept in memory."""
    mf.with_df.build()
    mf.grids.build()
    weights = np.array(mf.grids.weights)
    values = np.ascontiguousarray(
        dft.numint.eval_ao(mol, mf.grids.coords, deriv=1))

    def grid_density(matrix):
        half = values[0] @ matrix
        rho = np.empty((4, len(weights)))
        for k in range(4):
            rho[k] = np.einsum("gi,gi->g", values[k], half)
        rho[1:] *= 2
        return rho

    def potential(mol=None, dm=None, *args, **kwargs):
        matrix = np.asarray(mf.make_rdm1() if dm is None else dm)
        coulomb = np.asarray(mf.with_df.get_jk(matrix, with_k=False)[0])
        rho = grid_density(matrix)
        exc, vxc = dft.libxc.eval_xc("pbe", rho, 0, deriv=1)[:2]
        work = values[0] * (0.5 * weights * vxc[0])[:, None]
        for k in range(1, 4):
            work += values[k] * (2 * weights * vxc[1] * rho[k])[:, None]
        half = values[0].T @ work
        return lib.tag_array(
            coulomb + half + half.T,
            ecoul=0.5 * np.sum(matrix * coulomb),
            exc=np.sum(weights * rho[0] * exc), vj=coulomb, vk=None)

    def electron_count(matrix):
        return weights @ grid_density(np.asarray(matrix))[0]

    return potential, electron_count


def analyse(name, atoms, metal, charge, level_shift, check_potential):
    ligand_elements = sorted({a[0] for a in atoms} - {metal})
    basis = {element: "6-31g" for element in ligand_elements}
    basis[metal] = "def2-svp"
    mol = gto.M(atom=atoms, basis=basis, charge=charge, spin=0, verbose=0)
    mf = dft.RKS(mol).density_fit(auxbasis="weigend")
    mf.xc = "pbe"
    mf.grids.atom_grid = {element: (20, 86) for element in ligand_elements}
    mf.grids.atom_grid[metal] = (40, 194)
    mf.conv_tol = 1e-6
    mf.max_cycle = 50
    mf.level_shift = level_shift
    library_potential = mf.get_veff
    potential, electron_count = stored_grid_potential(mf, mol)
    mf.get_veff = potential
    mf.kernel()
    assert mf.converged
    density = np.asarray(mf.make_rdm1())
    grid_error = electron_count(density) - mol.nelectron
    assert abs(grid_error) < 0.05
    if check_potential:
        difference = (np.asarray(library_potential(mol, density))
                      - np.asarray(potential(mol, density)))
        assert np.max(np.abs(difference)) < 1e-5

    overlap = mol.intor_symmetric("int1e_ovlp")
    d_functions, captured = metal_3d_functions(mol, metal, overlap)
    assert captured > 0.95
    orbitals, energies = mf.mo_coeff, mf.mo_energy
    n_occ = mol.nelectron // 2
    d_in_mo = d_functions.T @ overlap @ orbitals
    d_weights = d_in_mo**2
    d_density = d_functions.T @ overlap @ density @ overlap @ d_functions
    n_d = np.trace(d_density)
    holes = 2 * d_weights[:, n_occ:].sum()
    assert abs((10 - n_d) - holes) < 1e-6

    # The last real d function is x2-y2, which points at the donors.
    frontier = n_occ + np.flatnonzero(d_weights[4, n_occ:] > 0.05)[0]
    weight = d_weights[:, frontier].sum()
    assert weight <= (10 - n_d) / 2 + 1e-8
    # Sigma d function: the normalized 3d part of the frontier orbital.
    direction = d_in_mo[:, frontier] / np.sqrt(weight)
    sigma = direction @ d_in_mo
    sigma_population = direction @ d_density @ direction

    # Diagonalize the Kohn-Sham operator with all five 3d functions removed.
    complement = null_space(d_in_mo)
    ligand_energies, coefficients = np.linalg.eigh(
        complement.T @ (energies[:, None] * complement))
    ligand_orbitals = complement @ coefficients
    shares = ligand_orbitals[frontier]**2
    partner = np.argmax(shares)
    share = shares[partner] / (1 - weight)
    couplings = ligand_orbitals.T @ (energies * sigma)
    gaps = energies[frontier] - ligand_energies
    pushes = couplings**2 / gaps
    e_bare = np.sum(sigma**2 * energies)
    assert abs(energies[frontier] - e_bare - pushes.sum()) < 1e-6
    assert abs(weight - 1 / (1 + np.sum((couplings / gaps)**2))) < 1e-6

    # All levels except the main partner are folded into the d level.
    e_dressed = e_bare + pushes.sum() - pushes[partner]
    e_ligand = ligand_energies[partner]
    delta = e_dressed - e_ligand
    beta = couplings[partner]

    # Change one level only and observe where the sigma hole goes.
    hole_before = np.sum(sigma[n_occ:]**2)
    moved = np.diag(energies) - 2 * delta * np.outer(sigma, sigma)
    moved_orbitals = np.linalg.eigh(moved)[1]
    hole_after = np.sum((sigma @ moved_orbitals[:, n_occ:])**2)

    labels = mol.ao_labels(fmt=None)
    is_d = np.array([x[1] == metal and "d" in x[2] for x in labels])
    population = np.einsum("ij,ji->i", density, overlap)
    vector = orbitals[:, frontier]
    composition = vector * (overlap @ vector)
    mulliken_d = composition[is_d].sum()

    print(f"{name}: basis functions {mol.nao}, electrons {mol.nelectron}")
    print(f"  grid electron-count error: {grid_error:.5f} electrons")
    print(f"  smallest captured 3d norm: {captured:.4f}")
    print(f"  projected 3d population: {n_d:.3f} electrons")
    print(f"  Mulliken d population: {population[is_d].sum():.3f} electrons")
    print(f"  x2-y2 share of sigma d function: {direction[4]**2:.4f}")
    print(f"  sigma d population: {sigma_population:.3f} electrons")
    print(f"  HOMO energy: {energies[n_occ - 1] * EV:.3f} eV")
    print(f"  sigma* energy: {energies[frontier] * EV:.3f} eV")
    print(f"  sigma* position among empty orbitals: {frontier - n_occ + 1}")
    print(f"  sigma* projected 3d weight: {weight:.3f}")
    print(f"  upper bound on that weight: {(10 - n_d) / 2:.3f}")
    print(f"  sigma* Mulliken metal d weight: {mulliken_d:.3f}")
    for element in [metal] + ligand_elements:
        mask = np.array([x[1] == element for x in labels])
        print(f"  sigma* Mulliken weight on all {element}: "
              f"{composition[mask].sum():.3f}")
    print(f"  bare sigma d level: {e_bare * EV:.3f} eV")
    print(f"  dressed sigma d level: {e_dressed * EV:.3f} eV")
    print(f"  ligand partner level: {e_ligand * EV:.3f} eV")
    print(f"  dressed Delta: {delta * EV:.3f} eV; "
          f"|beta|: {abs(beta) * EV:.3f} eV")
    print(f"  partner share of non-3d part: {share:.3f}")
    print(f"  two-level estimate of W: {upper_weight(delta, beta):.3f}")
    print(f"  sigma d hole fraction before/after level shift: "
          f"{hole_before:.3f} / {hole_after:.3f}", flush=True)
    assert (hole_before - 0.5) * (hole_after - 0.5) < 0
    return n_d, weight, mulliken_d, delta, frontier - n_occ


cu_c, c_f, ni_f = 1.96, 1.35, 1.85
print(f"Chosen lengths: Cu-C {cu_c:.2f}, C-F {c_f:.2f}, "
      f"Ni-F {ni_f:.2f} angstrom", flush=True)
nickel_atoms = [("Ni", (0.0, 0.0, 0.0)),
                ("F", (ni_f, 0.0, 0.0)), ("F", (-ni_f, 0.0, 0.0)),
                ("F", (0.0, ni_f, 0.0)), ("F", (0.0, -ni_f, 0.0))]
nickel = analyse("NiF4 dianion", nickel_atoms, "Ni", -2, 0.2, True)
# Nickel fluoride: normal order and metal-based sigma* orbital.
assert nickel[0] < 9
assert nickel[1] > 0.5 and nickel[2] > 0.5
assert nickel[3] > 0

copper = analyse("Cu(CF3)4 anion", copper_geometry(cu_c, c_f),
                 "Cu", -1, 0.0, False)
# Copper: inverted order, d count above nine, ligand-based LUMO.
assert copper[0] > 9
assert copper[1] < 0.5 and copper[2] < 0.5
assert copper[3] < 0
assert copper[4] == 0

print("every check passed")
```

Output:

```
Model ligand level: -10.0 eV; single coupling: -1.0 eV
Model Delta +3.0 eV: E+ -6.000 eV, W 0.800, n_d 8.400 electrons
Model Delta +0.0 eV: E+ -8.000 eV, W 0.500, n_d 9.000 electrons
Model Delta -3.0 eV: E+ -9.000 eV, W 0.200, n_d 9.600 electrons
Equal levels, group overlap 0.10: Mulliken W 0.500, projected W 0.450
Chosen lengths: Cu-C 1.96, C-F 1.35, Ni-F 1.85 angstrom
NiF4 dianion: basis functions 67, electrons 66
  grid electron-count error: 0.00475 electrons
  smallest captured 3d norm: 0.9962
  projected 3d population: 8.665 electrons
  Mulliken d population: 8.388 electrons
  x2-y2 share of sigma d function: 1.0000
  sigma d population: 0.902 electrons
  HOMO energy: 7.950 eV
  sigma* energy: 9.249 eV
  sigma* position among empty orbitals: 1
  sigma* projected 3d weight: 0.546
  upper bound on that weight: 0.668
  sigma* Mulliken metal d weight: 0.669
  sigma* Mulliken weight on all Ni: 0.669
  sigma* Mulliken weight on all F: 0.331
  bare sigma d level: 5.238 eV
  dressed sigma d level: 6.434 eV
  ligand partner level: 5.625 eV
  dressed Delta: 0.809 eV; |beta|: 3.194 eV
  partner share of non-3d part: 0.935
  two-level estimate of W: 0.563
  sigma d hole fraction before/after level shift: 0.549 / 0.432
Cu(CF3)4 anion: basis functions 175, electrons 162
  grid electron-count error: 0.01295 electrons
  smallest captured 3d norm: 0.9994
  projected 3d population: 9.668 electrons
  Mulliken d population: 9.362 electrons
  x2-y2 share of sigma d function: 0.9999
  sigma d population: 1.713 electrons
  HOMO energy: -1.406 eV
  sigma* energy: 2.159 eV
  sigma* position among empty orbitals: 1
  sigma* projected 3d weight: 0.141
  upper bound on that weight: 0.166
  sigma* Mulliken metal d weight: 0.252
  sigma* Mulliken weight on all Cu: 0.252
  sigma* Mulliken weight on all C: 0.601
  sigma* Mulliken weight on all F: 0.147
  bare sigma d level: -4.884 eV
  dressed sigma d level: -4.309 eV
  ligand partner level: 1.086 eV
  dressed Delta: -5.395 eV; |beta|: 2.634 eV
  partner share of non-3d part: 0.993
  two-level estimate of W: 0.142
  sigma d hole fraction before/after level shift: 0.143 / 0.840
every check passed
```
